**Richardson slope and intercept for a temperature-dependent Schottky barrier**

For a barrier φ(T) = φ₀ − αT, the plot of ln(J/T²) against 1/(kT) has slope −φ₀ and intercept ln A* + α/k. Here J is the saturation current density, T the temperature, k the Boltzmann constant and A* the Richardson constant. The program computes J from the k-space flux integral and asserts both results for two falling barriers and one rising barrier. For a curved barrier it asserts that the local slope energy is φ − T dφ/dT, and it also asserts that doubling A* while lowering α by k ln 2 leaves the currents unchanged. In the example, barriers of 0.85 and 0.70 eV at 300 K give slope energies of 1.03 and 0.79 eV, so a barrier change of 0.15 eV appears as 0.24 eV. The program also estimates the slope shifts due to image force, tunnelling, diffusion-limited transport and barrier spread, using rough parameters for doped strontium titanate and treating each effect separately. The tunnelling estimate, which doubles the current, uses a WKB formula for a barrier without image-force rounding and ignores reflection. It should not be read as a real doubling, because exact transmission through the rounded top changes the current by only about 10% or less, in either direction. With all four estimates included, the slope difference is still 0.235 eV, although the individual slope energies fall to 0.87 and 0.64 eV.

## Program and output

```python
"""Richardson plot of a Schottky contact whose barrier depends on temperature.
Result under test: if phi(T) = phi0 - alpha*T, a line through ln(J/T^2)
against 1/(kT) has slope -phi0 and intercept ln(A) + alpha/k, where
J = saturation current density, A = e m k^2/(2 pi^2 hbar^3), m = electron mass
in the semiconductor. For any smooth phi the local slope energy is
phi - T dphi/dT. Currents are computed from the k-space flux integral.
Energies in eV, temperatures in K, current densities in A/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
k_eV = const.k / q
mass_ratio = 1.3
temps = np.arange(280.0, 361.0, 10.0)
T_room, T_hot = 300.0, 358.0
nodes, weights = np.polynomial.legendre.leggauss(60)
u = 3.5 * (nodes + 1)
wu = 3.5 * weights


def flux(phi, T, ratio=mass_ratio):
    """One-way Fermi-Dirac flux over a barrier top at energy phi."""
    mass = ratio * m0
    k_th = np.sqrt(2 * mass * const.k * T) / hbar
    ux, ur = np.meshgrid(u, u, indexing="ij")
    occupation = 1 / (np.exp(phi / (k_eV * T) + ux**2 + ur**2) + 1)
    integrand = (hbar * k_th * ux / mass) * occupation * 2 * np.pi * ur
    total = wu @ integrand @ wu * k_th**3
    return 2 * q / (2 * np.pi)**3 * total / 1e4


def log_plot(barrier, ratio=mass_ratio):
    return np.array([np.log(flux(barrier(T), T, ratio) / T**2) for T in temps])


def fit(y):
    """Return slope energy and intercept of y against 1/(kT)."""
    slope, intercept = np.polyfit(1 / (k_eV * temps), y, 1)
    return -slope, intercept


def linear_barrier(phi_room, alpha):
    return lambda T: phi_room - alpha * (T - T_room)


A_star = q * mass_ratio * m0 * const.k**2 / (2 * np.pi**2 * hbar**3) / 1e4
states = {"HRS": (0.85, 6e-4), "LRS": (0.70, 3e-4)}
kT = k_eV * T_room

# Linear barriers, including one that rises with temperature
slopes, intercepts, curves = {}, {}, {}
for name, (phi_room, alpha) in {**states, "rising": (0.70, -3e-4)}.items():
    curves[name] = log_plot(linear_barrier(phi_room, alpha))
    slopes[name], intercepts[name] = fit(curves[name])
    assert abs(slopes[name] - (phi_room + alpha * T_room)) < 1e-7
    assert abs(intercepts[name] - np.log(A_star) - alpha / k_eV) < 1e-5
assert slopes["rising"] < 0.70 < slopes["LRS"]

# A curved barrier: the local slope is the tangent's value at T = 0
a_c, b_c = 8e-4, 250.0
phi_c = 0.85 + a_c * T_room**2 / (T_room + b_c)


def curved(T):
    return phi_c - a_c * T**2 / (T + b_c)


beta, step = 1 / kT, 1e-3 / kT
logs = []
for b in (beta + step, beta - step):
    T = 1 / (k_eV * b)
    logs.append(np.log(flux(curved(T), T) / T**2))
local_slope = -(logs[0] - logs[1]) / (2 * step)
derivative = (curved(T_room + 0.01) - curved(T_room - 0.01)) / 0.02
assert abs(local_slope - (curved(T_room) - T_room * derivative)) < 1e-5
excess = a_c * b_c * T_room**2 / (T_room + b_c)**2
assert abs(local_slope - phi_c - excess) < 1e-5
y_curved = log_plot(curved)
curved_slope, curved_icpt = fit(y_curved)
residual = np.max(np.abs(
    y_curved - curved_icpt + curved_slope / (k_eV * temps)))
assert residual < 0.02 and curved_slope > phi_c + 0.03

# Doubled prefactor and reduced coefficient give the same currents
phi0_H = 0.85 + 6e-4 * T_room
alpha_alt = 6e-4 - k_eV * np.log(2)
y_alt = log_plot(lambda T: phi0_H - alpha_alt * T, 2 * mass_ratio)
assert np.max(np.abs(y_alt - curves["HRS"])) < 1e-9

# Barrier at 300 K recovered from one current and a known prefactor
J_room = {s: flux(states[s][0], T_room) for s in states}
recovered = {s: kT * np.log(A_star * T_room**2 / J_room[s]) for s in states}
for s in states:
    assert abs(recovered[s] - states[s][0]) < 1e-8
J_hot = {s: flux(linear_barrier(*states[s])(T_hot), T_hot) for s in states}
ratio_room = J_room["LRS"] / J_room["HRS"]
ratio_hot = J_hot["LRS"] / J_hot["HRS"]
slope_gap = slopes["HRS"] - slopes["LRS"]
true_gap = states["HRS"][0] - states["LRS"][0]
ratio_false = np.exp(slope_gap / kT)
J_false = {s: A_star * T_room**2 * np.exp(-slopes[s] / kT) for s in states}
for s in states:
    assert abs(np.log(J_room[s] / J_false[s]) - states[s][1] / k_eV) < 1e-5

# Neglected effects; rough parameters of a doped strontium titanate contact
donors = 3e24            # m^-3
curie, T_curie = 8e4, 35.0
eps_optical = 5.0
mobility_room, mobility_power = 6e-4, -2.5   # m^2/(V s), power of T
spread = 0.030           # eV, standard deviation of the barrier
mass = mass_ratio * m0


def junction(phi, T):
    """Permittivity, band density, bending (eV), field (V/m), width (m), E00."""
    eps = eps0 * curie / (T - T_curie)
    n_band = 2 * (mass * const.k * T / (2 * np.pi * hbar**2))**1.5
    bend = phi - k_eV * T * np.log(n_band / donors)
    field = np.sqrt(2 * q * donors * bend / eps)
    width = np.sqrt(2 * eps * bend / (q * donors))
    e00 = hbar / 2 * np.sqrt(donors / (mass * eps))
    return eps, n_band, bend, field, width, e00


def wkb_exponent(depth, bend, e00):
    """WKB exponent at energy 'depth' below the top of a parabolic barrier."""
    x = 1 - depth / bend
    root = np.sqrt(1 - x)
    return bend / e00 * (root - x * np.log((1 + root) / np.sqrt(x)))


def image_lowering(field):
    return np.sqrt(q * field / (4 * np.pi * eps_optical * eps0))


def velocities(T, field):
    drift = mobility_room * (T / T_room)**mobility_power * field
    return drift, np.sqrt(const.k * T / (2 * np.pi * mass))


def log_factors(phi, T):
    """Log of estimated current factors (tunnelling: WKB, unrounded barrier)."""
    _, _, bend, field, _, e00 = junction(phi, T)
    kt = k_eV * T
    tunnel = quad(lambda d: np.exp(d / kt - wkb_exponent(d, bend, e00)) / kt,
                  0, 0.5 * bend, points=[0.02, 0.1], limit=200)[0]
    drift, emission = velocities(T, field)
    return np.array([image_lowering(field) / kt, np.log(1 + tunnel),
                     np.log(drift / (drift + emission)),
                     spread**2 / (2 * kt**2)])


eps, n_band, bend, field, width, e00 = junction(0.85, T_room)
# WKB exponent against direct integration of the decay constant
depth = 0.3 * bend
turning = width * (1 - np.sqrt(0.7))
direct = quad(lambda x: 2 * np.sqrt(2 * mass * q * max(
    bend * (1 - x / width)**2 - 0.7 * bend, 0.0)) / hbar * 1e9,
    0, turning)[0] / 1e9
assert abs(direct / wkb_exponent(depth, bend, e00) - 1) < 1e-5
# Image lowering against a numerical search for the potential maximum
top = minimize_scalar(
    lambda nm: field * nm * 1e-9
    + q / (16 * np.pi * eps_optical * eps0 * nm * 1e-9),
    bounds=(0.1, 30), method="bounded")
assert abs(top.fun - image_lowering(field)) < 1e-6
# Drift velocity against the diffusion integral over the parabolic barrier
resistance = quad(lambda y: np.exp(-bend / kT * (2 * y - y * y)), 0, 1)[0]
diffusion_velocity = mobility_room * kT / (width * resistance)
drift, emission = velocities(T_room, field)
assert abs(diffusion_velocity / drift - 1) < 0.04
# Barrier spread against an explicit Gaussian average
z, wz = np.polynomial.hermite.hermgauss(40)
average = np.sum(wz * np.exp(-np.sqrt(2) * spread * z / kT)) / np.sqrt(np.pi)
assert abs(np.log(average) - spread**2 / (2 * kT**2)) < 1e-9

effects = ["image force", "tunnelling", "diffusion", "barrier spread"]
shifts, combined = {}, {}
for s in states:
    barrier = linear_barrier(*states[s])
    table = np.array([log_factors(barrier(T), T) for T in temps])
    shifts[s] = [fit(curves[s] + table[:, i])[0] - slopes[s] for i in range(4)]
    combined[s] = fit(curves[s] + table.sum(axis=1))[0]
combined_gap = combined["HRS"] - combined["LRS"]
assert abs(combined_gap - slope_gap) < 0.03
assert combined_gap > true_gap + 0.05
factors_room = np.exp(log_factors(0.85, T_room))

print(f"mass ratio {mass_ratio}; fit range {temps[0]:.0f}-{temps[-1]:.0f} K, "
      f"{len(temps)} points")
print(f"k = {k_eV:.6e} eV/K; kT at 300 K = {kT*1e3:.3f} meV")
print(f"true Richardson constant = {A_star:.1f} A/(cm2 K2)")
for s, (phi_room, alpha) in states.items():
    print(f"{s}: barrier at 300 K = {phi_room:.3f} eV, "
          f"alpha = {alpha*1e3:.2f} meV/K")
    print(f"{s}: slope energy = {slopes[s]:.4f} eV, "
          f"intercept = {intercepts[s]:.4f}")
    print(f"{s}: alpha/k = {alpha/k_eV:.4f}, "
          f"exp(alpha/k) = {np.exp(alpha/k_eV):.1f}")
    print(f"{s}: apparent constant = {np.exp(intercepts[s]):.4g} A/(cm2 K2)")
    print(f"{s}: J(300 K) = {J_room[s]:.4e} A/cm2, "
          f"J(358 K) = {J_hot[s]:.4e} A/cm2")
    print(f"{s}: J(300 K) from slope and true constant = "
          f"{J_false[s]:.4e} A/cm2")
    print(f"{s}: barrier recovered from J(300 K) = {recovered[s]:.4f} eV")
print(f"HRS ln(J/T^2) at 280 K = {curves['HRS'][0]:.4f}, "
      f"at 360 K = {curves['HRS'][-1]:.4f}")
print(f"HRS 1/kT at 280 K = {1/(k_eV*280):.4f}, "
      f"at 360 K = {1/(k_eV*360):.4f} 1/eV")
print(f"rising barrier (0.70 eV at 300 K, +0.3 meV/K): slope energy = "
      f"{slopes['rising']:.4f} eV")
print(f"barrier difference at 300 K = {true_gap:.3f} eV; "
      f"slope difference = {slope_gap:.3f} eV")
print(f"LRS/HRS current ratio: 300 K {ratio_room:.1f}, 358 K {ratio_hot:.1f}")
print(f"ratio at 300 K inferred from slopes = {ratio_false:.4g}")
print(f"curved barrier: a = {a_c*1e3:.2f} meV/K, b = {b_c:.0f} K")
print(f"curved: at 300 K {curved(T_room):.4f} eV, at 0 K {phi_c:.4f} eV")
print(f"curved: local slope energy at 300 K = {local_slope:.4f} eV")
print(f"curved: fitted slope energy = {curved_slope:.4f} eV, "
      f"largest residual in ln = {residual:.4f}")
print(f"same currents: constant x 2 with alpha = {alpha_alt*1e3:.4f} meV/K")
print(f"barrier error at 300 K: constant off x2 {kT*np.log(2)*1e3:.1f} meV, "
      f"x3 {kT*np.log(3)*1e3:.1f} meV")
print(f"donors = {donors/1e6:.1e} cm-3; donors/band density = "
      f"{donors/n_band:.3f}")
print(f"permittivity: static {eps/eps0:.0f}, optical {eps_optical:.0f}; "
      f"mobility {mobility_room*1e4:.0f} cm2/Vs")
print(f"mobility power of T = {mobility_power}; "
      f"barrier spread = {spread*1e3:.0f} meV")
print(f"HRS 300 K: bending {bend:.3f} eV, width {width*1e9:.1f} nm, "
      f"field {field/1e8:.3f} MV/cm")
print(f"HRS 300 K: tunnelling energy E00 = {e00*1e3:.2f} meV; "
      f"image lowering = {image_lowering(field)*1e3:.1f} meV")
print(f"HRS 300 K: drift velocity {drift*100:.3g} cm/s, "
      f"emission velocity {emission*100:.3g} cm/s")
for i, effect in enumerate(effects):
    print(f"{effect}: estimated HRS current x {factors_room[i]:.3f} at 300 K; "
          f"slope shift HRS {shifts['HRS'][i]*1e3:.1f}, "
          f"LRS {shifts['LRS'][i]*1e3:.1f} meV")
print(f"all four: slope energy HRS {combined['HRS']:.3f}, "
      f"LRS {combined['LRS']:.3f}, difference {combined_gap:.3f} eV")
print("done: every assertion held")
```

Output:

```
mass ratio 1.3; fit range 280-360 K, 9 points
k = 8.617333e-05 eV/K; kT at 300 K = 25.852 meV
true Richardson constant = 156.2 A/(cm2 K2)
HRS: barrier at 300 K = 0.850 eV, alpha = 0.60 meV/K
HRS: slope energy = 1.0300 eV, intercept = 12.0140
HRS: alpha/k = 6.9627, exp(alpha/k) = 1056.5
HRS: apparent constant = 1.651e+05 A/(cm2 K2)
HRS: J(300 K) = 7.3896e-08 A/cm2, J(358 K) = 6.6906e-05 A/cm2
HRS: J(300 K) from slope and true constant = 6.9945e-11 A/cm2
HRS: barrier recovered from J(300 K) = 0.8500 eV
LRS: barrier at 300 K = 0.700 eV, alpha = 0.30 meV/K
LRS: slope energy = 0.7900 eV, intercept = 8.5327
LRS: alpha/k = 3.4814, exp(alpha/k) = 32.5
LRS: apparent constant = 5078 A/(cm2 K2)
LRS: J(300 K) = 2.4463e-05 A/cm2, J(358 K) = 4.9221e-03 A/cm2
LRS: J(300 K) from slope and true constant = 7.5262e-07 A/cm2
LRS: barrier recovered from J(300 K) = 0.7000 eV
HRS ln(J/T^2) at 280 K = -30.6740, at 360 K = -21.1878
HRS 1/kT at 280 K = 41.4447, at 360 K = 32.2348 1/eV
rising barrier (0.70 eV at 300 K, +0.3 meV/K): slope energy = 0.6100 eV
barrier difference at 300 K = 0.150 eV; slope difference = 0.240 eV
LRS/HRS current ratio: 300 K 331.0, 358 K 73.6
ratio at 300 K inferred from slopes = 1.076e+04
curved barrier: a = 0.80 meV/K, b = 250 K
curved: at 300 K 0.8500 eV, at 0 K 0.9809 eV
curved: local slope energy at 300 K = 1.0404 eV
curved: fitted slope energy = 1.0433 eV, largest residual in ln = 0.0094
same currents: constant x 2 with alpha = 0.5403 meV/K
barrier error at 300 K: constant off x2 17.9 meV, x3 28.4 meV
donors = 3.0e+18 cm-3; donors/band density = 0.081
permittivity: static 302, optical 5; mobility 6 cm2/Vs
mobility power of T = -2.5; barrier spread = 30 meV
HRS 300 K: bending 0.785 eV, width 93.4 nm, field 0.168 MV/cm
HRS 300 K: tunnelling energy E00 = 1.62 meV; image lowering = 69.6 meV
HRS 300 K: drift velocity 1.01e+06 cm/s, emission velocity 2.36e+06 cm/s
image force: estimated HRS current x 14.742 at 300 K; slope shift HRS -57.4, LRS -53.5 meV
tunnelling: estimated HRS current x 1.955 at 300 K; slope shift HRS -15.2, LRS -13.5 meV
diffusion: estimated HRS current x 0.299 at 300 K; slope shift HRS -52.5, LRS -53.3 meV
barrier spread: estimated HRS current x 1.961 at 300 K; slope shift HRS -33.1, LRS -33.1 meV
all four: slope energy HRS 0.872, LRS 0.637, difference 0.235 eV
done: every assertion held
```
